\section{Statement}

In non-sequential double ionisation by recollision, a laser field removes one electron from a target and drives it back, and the returning electron ejects a second one. For direct impact ionisation the final momenta of the two electrons along the field lie in a disc. The vector potential at the instant of return fixes its centre, and the excess energy fixes its radius.

\subsection{Conventions and premises}

Atomic units are used, $\hbar=m_e=e=4\pi\varepsilon_0=1$, and the electron has charge $-1$. The field and the vector potential $\mathbf A=A\hat{\mathbf z}$ point along $z$:
\begin{equation}
F(t)=-\frac{dA}{dt}=F_0\cos\omega t,\qquad A(t)=-A_0\sin\omega t,\qquad A_0=\frac{F_0}{\omega}=2\sqrt{U_p}.
\label{eq:field}
\end{equation}
Here $U_p=F_0^2/(4\omega^2)$ is the ponderomotive energy. The ionisation energies of the neutral target and of the singly charged ion are $I_{p1}$ and $I_{p2}$. The final electron momenta are $\mathbf p_1$ and $\mathbf p_2$, with $z$ components $p_1$ and $p_2$, and $P$ is the $z$ component of the final centre-of-mass momentum of the doubly charged ion.

The first electron is released at $t_i$ and returns at $t_r$. With the phase $\varphi=\omega t$, define
\begin{equation}
\mu=\frac{\varphi_r+\varphi_i}{2},\qquad \theta=\frac{\varphi_r-\varphi_i}{2},\qquad a=\sin\theta,\qquad b=\frac{\sin\theta}{\theta}-\cos\theta .
\label{eq:ab}
\end{equation}
On $0<\theta<\pi$ the ratio $b/a=1/\theta-\cot\theta$ rises from $0$ to $\infty$, since its derivative $1/\sin^2\theta-1/\theta^2$ is positive. There is therefore a single root of $a=b$, namely $\theta_*=2.043$. It defines three constants:
\begin{equation}
\kappa=4\sin^2\theta_*=3.173,\quad
\alpha=\frac{\sin\theta_*-\cos\theta_*}{\sqrt2}=0.951,\quad
\beta=\frac{\sin\theta_*+\cos\theta_*}{\sqrt2}=0.308.
\label{eq:const}
\end{equation}

The results hold under the following premises, of which the last enters part (e) alone.
\begin{itemize}
\item[P1] The motion is non-relativistic and the field is uniform in space. Its amplitude is constant over the cycles that contribute, and $A$ vanishes before and after the pulse.
\item[P2] The target is neutral, initially at rest, symmetric under $z\to-z$, and not depleted. Its core is so heavy that it stays at the origin and takes up momentum without taking up energy.
\item[P3] The first electron starts at the origin with zero velocity and moves in the laser field alone.
\item[P4] At its first return, with kinetic energy $E_{\rm ret}$, it ejects the second electron in an instantaneous collision that costs the energy $I_{p2}$. Both electrons then move in the laser field alone.
\item[P5] During the collision the second electron feels a point charge $Z$ and the field frozen at $F(t_r)$. Its bound level stays at $-I_{p2}$, below the barrier of this potential, and its free flight starts without delay from the saddle point of the barrier.
\end{itemize}

\subsection{Results}

\textbf{(a) Returns.} The first returns are labelled by $0<\theta\le\pi$ and by a sign that distinguishes the two half cycles:
\begin{equation}
E_{\rm ret}=\frac{8U_p\,a^2b^2}{a^2+b^2},\qquad
A(t_r)=\pm A_0\frac{a(b-\cos\theta)}{\sqrt{a^2+b^2}},\qquad
F(t_r)=\mp F_0\frac{a^2+b\cos\theta}{\sqrt{a^2+b^2}}.
\label{eq:returns}
\end{equation}
The largest return energy is $\kappa U_p$. It is reached at $\theta_*$, where $|A(t_r)|=2\alpha\sqrt{U_p}$ and $|F(t_r)|=\beta F_0$.

\textbf{(b) Disc.} A collision at $t_r$ yields parallel momenta in the disc
\begin{equation}
[p_1+A(t_r)]^2+[p_2+A(t_r)]^2\le R^2,\qquad R^2=2(E_{\rm ret}-I_{p2}),
\label{eq:disc}
\end{equation}
centred on $p_1=p_2=-A(t_r)$.

\textbf{(c) Threshold.} Direct impact ionisation is possible if and only if
\begin{equation}
\kappa U_p\ge I_{p2}.
\label{eq:threshold}
\end{equation}

\textbf{(d) Ion momentum.} A collision at $t_r$ leaves the ion in the interval
\begin{equation}
\Big|\frac{P}{2}-A(t_r)\Big|\le\sqrt{E_{\rm ret}-I_{p2}} .
\label{eq:ion}
\end{equation}
At threshold the intervals shrink to the two points $P=\pm4\alpha\sqrt{U_p}=\pm3.81\sqrt{U_p}$. The outermost possible centres, $\pm4\sqrt{U_p}$, belong to the return at a zero of the field, for which Eq.~\eqref{eq:returns} gives $E_{\rm ret}=2.96\,U_p$. The distribution of $P$ consists of two mirror-image parts separated by an empty gap when
\begin{equation}
\sigma U_p<I_{p2}<\kappa U_p,\qquad
\sigma=\max_{0<\theta\le\pi}\frac{E_{\rm ret}-A(t_r)^2}{U_p}=1.35.
\label{eq:gap}
\end{equation}
For $I_{p2}\le\sigma U_p$ the value $P=0$ is allowed, and kinematics no longer forces a gap around it.

\textbf{(e) Residual field.} Under P5, $I_{p2}$ in Eqs.~\eqref{eq:disc} and \eqref{eq:ion} is replaced by $I_{p2}-\Delta(t_r)$, and the threshold condition becomes
\begin{equation}
\max_{0<\theta\le\pi}\,[E_{\rm ret}+\Delta(t_r)]\ge I_{p2},\qquad \Delta(t_r)=2\sqrt{Z|F(t_r)|}.
\label{eq:lowered}
\end{equation}
The most energetic return gives the sufficient condition
\begin{equation}
\kappa U_p+2\sqrt{Z\beta F_0}\ge I_{p2},
\label{eq:sufficient}
\end{equation}
and the threshold intensity of Eq.~\eqref{eq:lowered} lies below that of Eq.~\eqref{eq:sufficient}.

\section{Example: a model of N$_2$}

Take the wavelength 800 nm and the intensity $I=1.5 \times 10^{14}$ W/cm$^2$, where $I=\varepsilon_0cF_0^2/2$ in SI units. In atomic units (a.u.) the field has $\omega=0.0570$, $F_0=0.0654$ and $4\sqrt{U_p}=2.30$. The ponderomotive energy is 8.96 eV, and the largest return energy is 28.4 eV. The target is a model of N$_2$ with the assumed values $I_{p1}=16$ eV, $I_{p2}=27$ eV and $Z=2$. Every number that depends on them belongs to the model.

Without P5, the ratio $I_{p2}/U_p=3.01$ lies between $\sigma$ and $\kappa$, so the distribution of $P$ has two separate parts. The returns with $E_{\rm ret}\ge I_{p2}$ have phases $\varphi_r$ from 4.12 to 4.67 rad, modulo $\pi$. The most energetic one has an excess energy of 1.44 eV. Its discs are centred on $p_1=p_2=\mp1.09$ a.u. and have the radius 0.326 a.u., and its ion intervals are centred on $\pm2.18$ a.u. with the half-width 0.461 a.u. The union of the intervals of all open returns is
\begin{equation}
1.67\ \text{a.u.}\le|P|\le2.67\ \text{a.u.}
\end{equation}
At this wavelength the threshold \eqref{eq:threshold} lies at $1.42 \times 10^{14}$ W/cm$^2$, and the gap closes at $3.34 \times 10^{14}$ W/cm$^2$.

With P5, the lowering at the crest of the field is 19.7 eV. This is less than $I_{p2}$, so the bound level stays below the barrier throughout the cycle. At the most energetic return $\Delta=10.9$ eV, which enlarges the radius of the disc to 0.954 a.u. Condition \eqref{eq:sufficient} is met above $9.15 \times 10^{13}$ W/cm$^2$, and the threshold \eqref{eq:lowered} lies at $7.88 \times 10^{13}$ W/cm$^2$. At the given intensity, the return that defines $\sigma$ has $E_{\rm ret}+\Delta-A(t_r)^2=31.4$ eV. This exceeds $I_{p2}$, so in the model with the lowered barrier $P=0$ is allowed and the gap is no longer empty.

\section{First derivation: classical trajectories}

\subsection{Flight and return}

Newton's equation $d\mathbf v/dt=-F\hat{\mathbf z}=d\mathbf A/dt$ shows that $\mathbf v-\mathbf A$ is constant in free flight. Since $\mathbf A$ vanishes after the pulse, this constant is the final momentum of an electron that suffers no further collision:
\begin{equation}
\mathbf v(t)=\mathbf p+\mathbf A(t).
\label{eq:drift}
\end{equation}
The first electron starts from rest at the origin, so it moves along $z$ with
\begin{equation}
v=A_0(\sin\varphi_i-\sin\varphi),\qquad
z=\frac{A_0}{\omega}\,[\cos\varphi-\cos\varphi_i+(\varphi-\varphi_i)\sin\varphi_i].
\label{eq:path}
\end{equation}
A shift of both phases by $\pi$ reverses $v$ and $z$, so it suffices to consider $-\pi/2\le\varphi_i<\pi/2$.

The bracket in Eq.~\eqref{eq:path} is the height of the cosine above its tangent at $\varphi_i$. For $\varphi_i<0$ the tangent rises, lies above the concave cosine up to $\varphi=0$ and exceeds $1$ from there on, so the electron does not return. For $0<\varphi_i<\pi/2$ the velocity is negative until $\varphi=\pi-\varphi_i$. It is then positive until $\varphi=\varphi_i+2\pi$, where $z=2\pi(A_0/\omega)\sin\varphi_i>0$. There is thus one return within a period, and for $\varphi_i=0$ it takes the whole period. The first returns are therefore the solutions of $z=0$ with $0<\theta\le\pi$.

With $\varphi_r=\mu+\theta$ and $\varphi_i=\mu-\theta$, the bracket at the return equals $-2\theta(a\cos\mu+b\sin\mu)$. It vanishes for
\begin{equation}
(\cos\mu,\ \sin\mu)=\pm\frac{(-b,\ a)}{\sqrt{a^2+b^2}} .
\label{eq:mu}
\end{equation}
The return velocity is $-2aA_0\cos\mu$, so $E_{\rm ret}=8U_pa^2\cos^2\mu$. Inserting Eq.~\eqref{eq:mu} into this energy, into $A(t_r)=-A_0\sin(\mu+\theta)$ and into $F(t_r)=F_0\cos(\mu+\theta)$ gives Eq.~\eqref{eq:returns}.

\subsection{Largest return energy}

Differentiating the return condition $z=0$ with respect to the release phase gives
\begin{equation}
\frac{d\varphi_r}{d\varphi_i}=\frac{2\theta\cos\varphi_i}{\sin\varphi_r-\sin\varphi_i}.
\end{equation}
The return velocity is stationary when $\cos\varphi_r\,d\varphi_r/d\varphi_i=\cos\varphi_i$. Since $\cos\varphi_i>0$, this means
\begin{equation}
0=2\theta\cos\varphi_r-(\sin\varphi_r-\sin\varphi_i)=-2\theta\,(b\cos\mu+a\sin\mu).
\end{equation}
With Eq.~\eqref{eq:mu} the condition becomes $a^2=b^2$, so $\theta=\theta_*$ and, for the upper sign, $\mu=3\pi/4$. The return energy vanishes at both ends of the range of $\theta$, so this single stationary point is its maximum, $4U_pa^2=\kappa U_p$. The return phase $3\pi/4+\theta_*$ gives $A(t_r)=\alpha A_0$ and $F(t_r)=-\beta F_0$, which completes (a).

\subsection{Collision and recoil}

The field does no work during an instantaneous collision, and the core takes up no energy. The velocities just after the collision therefore obey
\begin{equation}
\tfrac12\mathbf v_1^2+\tfrac12\mathbf v_2^2=E_{\rm ret}-I_{p2}.
\end{equation}
Momentum conservation adds no restriction, because the core absorbs any recoil. Equation~\eqref{eq:drift} converts the velocities into final momenta:
\begin{equation}
[p_1+A(t_r)]^2+[p_2+A(t_r)]^2=R^2-\mathbf p_{1\perp}^2-\mathbf p_{2\perp}^2 .
\end{equation}
The sum of the squared transverse momenta can take any value from $0$ to $R^2$, which gives the disc (b). Its rim corresponds to both electrons leaving along the field axis. Some return has $R^2\ge0$ if and only if $\kappa U_p\ge I_{p2}$, which is (c).

The internal forces cancel in pairs, and a uniform field exerts no net force on a system of zero total charge. The total momentum thus stays zero, and
\begin{equation}
P=-(p_1+p_2)=[A(t_r)-v_{1z}]+[A(t_r)-v_{2z}].
\end{equation}
The Cauchy--Schwarz inequality gives $|v_{1z}+v_{2z}|\le R\sqrt{2}$, with equality when the electrons leave along the axis with equal velocities. This is Eq.~\eqref{eq:ion}.

Half a period later the same collision occurs with $A$ reversed, so by P1 and P2 the distribution of $P$ is even. The interval \eqref{eq:ion} contains $P=0$ if and only if $I_{p2}\le E_{\rm ret}-A(t_r)^2$. No first return meets this condition when $I_{p2}>\sigma U_p$, and by Eq.~\eqref{eq:returns}
\begin{equation}
\sigma=\max_{0<\theta\le\pi}\frac{4a^2\,[2b^2-(b-\cos\theta)^2]}{a^2+b^2}.
\label{eq:sigma}
\end{equation}
Numerical maximisation locates the maximum at $\theta=1.39$ and gives the value in Eq.~\eqref{eq:gap}. An even distribution that vanishes around $P=0$ consists of two mirror-image parts separated by an empty gap, which proves (d).

\subsection{Barrier in the residual field}

Under P5 the second electron has the potential energy $V=-Z/r+Fz$, with $F=F(t_r)$. On the sphere of radius $r_s=\sqrt{Z/|F|}$,
\begin{equation}
V\ge-\frac{Z}{r_s}-|F|r_s=-2\sqrt{Z|F|}=-\Delta ,
\end{equation}
so an electron of lower energy cannot leave this sphere. On the half axis along the electric force, $V=-Z/r-|F|r\le-\Delta$, with equality at $r_s$. Any energy above $-\Delta$ thus permits escape along that axis, and $-\Delta$ is the energy of the saddle point. Lifting the electron from $-I_{p2}$ to the saddle costs $I_{p2}-\Delta$. This cost replaces $I_{p2}$ in the energy balance and gives Eq.~\eqref{eq:lowered}.

At $\theta_*$ the return energy is stationary but $|F(t_r)|$ is not, because $\varphi_r=\pi/2+\arctan(b/a)+\theta$ increases with $\theta$ and $|\sin\varphi_r|=\alpha\ne0$. The maximum of $E_{\rm ret}+\Delta$ therefore exceeds its value at $\theta_*$. Both terms grow with intensity, so the threshold is reached at a lower intensity than Eq.~\eqref{eq:sufficient} requires. This completes (e).

\section{Second derivation: stationary phase of the quantum amplitude}

\subsection{The amplitude}

This route replaces P3 and P4 by premises about a transition amplitude. The Schr\"odinger equation with the Hamiltonian $-\nabla^2/2+F(t)z$ is solved by the Volkov waves
\begin{equation}
\psi_{\mathbf p}=(2\pi)^{-3/2}\exp\Big\{i[\mathbf p+\mathbf A(t)]\cdot\mathbf r-\frac i2\int^t[\mathbf p+\mathbf A(t')]^2dt'\Big\},
\end{equation}
as substitution with $dA/dt=-F$ shows. Keep the term of the Dyson series in which the field couples the first electron to a Volkov wave $\mathbf k$ at $t_i$, and the electron repulsion acts once, at $t_r$, to give the waves $\mathbf p_1$ and $\mathbf p_2$. The neutral target has the energy $-I_{p1}-I_{p2}$ before $t_i$, and the ion has the energy $-I_{p2}$ between $t_i$ and $t_r$. Collecting the phase factors up to a time $T$ after the pulse gives
\begin{equation}
M=-\int dt_r\int^{t_r}dt_i\int d^3k\;B\,e^{iS},
\end{equation}
\begin{equation}
S=I_{p1}t_i+I_{p2}t_r-\frac12\int_{t_i}^{t_r}(\mathbf k+\mathbf A)^2dt-\frac12\sum_{n=1}^2\int_{t_r}^{T}(\mathbf p_n+\mathbf A)^2dt .
\end{equation}
The factor $B$ is the product of the dipole and collision matrix elements. It includes exchange, since $S$ is symmetric in $\mathbf p_1$ and $\mathbf p_2$.

At fixed $\mathbf p_n/A_0$, $\mathbf k/A_0$ and ratios of the ionisation energies to $U_p$, the phase $S$ is proportional to $U_p/\omega$. Take this parameter as large and $B$ as regular and slowly varying. Final momenta are called allowed when $S$ has a real stationary point with $t_r>t_i$.

\subsection{Reduction to two times}

Write $\tau=t_r-t_i$ and $\mathbf k_s=-\tau^{-1}\int_{t_i}^{t_r}\mathbf A\,dt$. Completing the square gives
\begin{equation}
\frac12\int_{t_i}^{t_r}(\mathbf k+\mathbf A)^2dt=\frac\tau2(\mathbf k-\mathbf k_s)^2+W,\qquad
W=\frac12\int_{t_i}^{t_r}A^2dt-\frac1{2\tau}\Big(\int_{t_i}^{t_r}A\,dt\Big)^2 .
\end{equation}
The Gaussian integral over $\mathbf k$ yields the factor $(2\pi/i\tau)^{3/2}$ and leaves $-W$ in the phase. For the field \eqref{eq:field} the integrals of $A$ and $A^2$ are $-2(A_0/\omega)\sin\mu\sin\theta$ and $(A_0^2/\omega)(\theta-\tfrac12\cos2{\mu}\sin2\theta)$. Hence
\begin{equation}
W=\frac{2U_p}{\omega}\,[G(\theta)+C(\theta)\cos2{\mu}],\qquad G=\theta-\frac{\sin^2\theta}{\theta},\qquad C=ab .
\end{equation}
With a prime for $d/d\theta$, differentiation gives $G'=a^2+b^2$ and $C'=a^2-b^2$. The time derivatives are $\partial/\partial t_r=(\omega/2)(\partial_\mu+\partial_\theta)$ and $\partial/\partial t_i=(\omega/2)(\partial_\mu-\partial_\theta)$. They define two energies,
\begin{equation}
E_i=-\frac{\partial W}{\partial t_i}=2U_p(a\cos\mu+b\sin\mu)^2,\qquad
E_r=\frac{\partial W}{\partial t_r}=2U_p(a\cos\mu-b\sin\mu)^2,
\label{eq:energies}
\end{equation}
whose difference is
\begin{equation}
E_r-E_i=-4U_p\,C(\theta)\sin2{\mu} .
\label{eq:gain}
\end{equation}
The phase is stationary in $t_i$ and in $t_r$ when
\begin{equation}
E_i=-I_{p1},\qquad \sum_{n=1}^2[\mathbf p_n+\mathbf A(t_r)]^2=2(E_r-I_{p2}).
\label{eq:stationary}
\end{equation}

\subsection{Spectrum of return energies}

Since $E_i\ge0$ for real times, the first condition has no real solution for $I_{p1}>0$. Take the limit $I_{p1}/U_p\to0$ at fixed $I_{p2}/U_p$, in which pairs of complex solutions merge on the real axis at $a\cos\mu+b\sin\mu=0$. There $\sin2{\mu}=-2ab/(a^2+b^2)$, and Eq.~\eqref{eq:gain} gives $E_r=8U_pa^2b^2/(a^2+b^2)$. The same values of $\mu$, inserted into $A$ and $F$ at the phase $\mu+\theta$, give the other two formulas of Eq.~\eqref{eq:returns}, with $E_r$ in the role of $E_{\rm ret}$.

Equation~\eqref{eq:gain} also bounds this energy: $E_r\le4U_p|C(\theta)|$. On $0<\theta<\pi$ the function $C$ is positive, and it vanishes at both ends. Its derivative $a^2-b^2$ has the single zero $\theta_*$, where $4C=\kappa$. The bound is attained, because $\theta=\theta_*$ and $\mu=3\pi/4$ make $\sin2{\mu}=-1$ and $E_i=0$ together. The phase $\varphi_r=3\pi/4+\theta_*$ then gives the constants $\alpha$ and $\beta$ of (a).

For flights longer than a period, $\theta>\pi$, write $C=(1-\cos2\theta)/(2\theta)-\tfrac12\sin2\theta$. Bounding the oscillating part by its amplitude gives
\begin{equation}
4|C|\le\frac2\theta+2\sqrt{1+\frac1{\theta^2}}<\frac{2}{\pi}\Big(1+\sqrt{1+\pi^2}\Big)=2.74<\kappa .
\label{eq:later}
\end{equation}
Thus $\kappa U_p$ is the maximum over flights of any length. The second condition \eqref{eq:stationary} has real momenta as solutions if and only if $E_r\ge I_{p2}$, which proves (c).

\subsection{Projections of the momentum sphere}

The second condition \eqref{eq:stationary} places the six components of $\mathbf q_n=\mathbf p_n+\mathbf A(t_r)$ on a sphere of radius $R$. Give this sphere the uniform weight $\delta(\mathbf q_1^2+\mathbf q_2^2-R^2)$; any other weight has its support within the same set. The four transverse components have the volume element $\pi^2q_\perp^2\,d(q_\perp^2)$, and integration over them leaves
\begin{equation}
w(p_1,p_2)=\pi^2\,(R^2-q_{1z}^2-q_{2z}^2)
\end{equation}
where this is positive, and zero elsewhere. The support is the disc (b).

The field couples to the total dipole moment, which for a neutral system is unchanged by a common translation of all particles. The total momentum therefore commutes with the Hamiltonian, and $P=-(p_1+p_2)$. Introduce $x=(q_{1z}+q_{2z})/\sqrt2=\sqrt{2}[A(t_r)-P/2]$ and $y=(q_{1z}-q_{2z})/\sqrt2$. Integration over $y$ gives $(4\pi^2/3)(R^2-x^2)^{3/2}$, that is,
\begin{equation}
w(P)\propto\big\{E_r-I_{p2}-[P/2-A(t_r)]^2\big\}^{3/2}.
\label{eq:hump}
\end{equation}
This is a single hump on the interval \eqref{eq:ion}, with its maximum at the centre, $P/2=A(t_r)$. The shift $\mu\to\mu+\pi$ leaves $W$ unchanged and reverses $A$, so it produces the mirror hump. The support of Eq.~\eqref{eq:hump} excludes $P=0$ when $E_r-A(t_r)^2<I_{p2}$. Demanding this for all stationary points with $\theta\le\pi$ leads to the maximum \eqref{eq:sigma} and proves (d).

\subsection{Lowest outgoing wave in the residual field}

Under P5, describe the second electron by a wave $e^{i\Phi}$ of energy $\epsilon<0$ in the frozen field, and orient $z$ along that field. To leading order in the short-wave expansion the phase obeys $\tfrac12(\nabla\Phi)^2-Z/r+|F|z=\epsilon$. In the parabolic coordinates $\xi=r+z$ and $\eta=r-z$, with angular momentum $L$ about the axis,
\begin{equation}
(\nabla\Phi)^2=\frac{4}{\xi+\eta}\big[\xi(\partial_\xi\Phi)^2+\eta(\partial_\eta\Phi)^2\big]+\frac{L^2}{\xi\eta}.
\end{equation}
Multiplication by $r=(\xi+\eta)/2$ separates the equation into
\begin{equation}
\xi(\partial_\xi\Phi)^2+\frac{L^2}{4\xi}+\frac{|\epsilon|\xi}{2}+\frac{|F|\xi^2}{4}=Z_1,\qquad
\eta(\partial_\eta\Phi)^2+\frac{L^2}{4\eta}+\frac{|\epsilon|\eta}{2}-\frac{|F|\eta^2}{4}=Z_2,
\end{equation}
with $Z_1+Z_2=Z$. For a real phase every term on the left of the first equation is non-negative, so $\xi$ is bounded and $Z_2\le Z$. A wave that leaves the core must then run to large $\eta$. On the way it passes $\eta=|\epsilon|/|F|$, where the last two terms on the left of the second equation reach their maximum $\epsilon^2/(4|F|)$. Its phase stays real only if
\begin{equation}
\frac{\epsilon^2}{4|F|}\le Z_2\le Z,\qquad\text{so that}\qquad \epsilon\ge-2\sqrt{Z|F|}=-\Delta .
\end{equation}
The limit is reached for $L=0$ and $Z_1\to0$. Counting the kinetic energy of the second electron from this level replaces $I_{p2}$ by $I_{p2}-\Delta$ in Eq.~\eqref{eq:stationary} and gives Eq.~\eqref{eq:lowered}. At $\theta_*$ the function $E_r$ has zero slope and $|F(t_r)|$ of Eq.~\eqref{eq:returns} has not, so Eq.~\eqref{eq:sufficient} is sufficient but not necessary, as stated in (e).

\subsection{First order in the binding energy of the first electron}

For $I_{p1}>0$, define the cutoff as the stationary value of $E_r$ along the constraint $E_i=-I_{p1}$, at which two solutions for a given $E_r$ merge. Put $\theta=\theta_*+u$, $\mu=3\pi/4+\nu$ and $s=1-1/\theta_*$. From $a'=a/\theta-b$ and $b'=a-b/\theta$ it follows that $a'-b'=-2sa$ and $C''=-\kappa s$ at $\theta_*$. To second order in $u$ and $\nu$, Eqs.~\eqref{eq:energies} and \eqref{eq:gain} become
\begin{equation}
E_i=\kappa U_p(su-\nu)^2,\qquad E_r-E_i=\kappa U_p(1-2su^2-2\nu^2).
\end{equation}
At fixed $E_i$ the second expression is stationary for $\nu=-u$, which leaves the return phase unshifted. There $E_r=\kappa U_p-E_i(1-s)/(1+s)$. To first order in $I_{p1}$ the cutoff is therefore
\begin{equation}
E_r=\kappa U_p+\frac{I_{p1}}{2\theta_*-1}=\kappa U_p+0.324\,I_{p1}.
\label{eq:shift}
\end{equation}

\section{What each route assumes}

\textbf{Both routes} use P1 and P2 and leave out Coulomb forces on the electrons in flight. Both take the second electron to be free from the instant $t_r$, which is why one value of $A$ enters both final momenta. By Eq.~\eqref{eq:drift}, an electron that is merely excited at $t_r$ and freed later acquires the vector potential of that later time, so Eq.~\eqref{eq:disc} does not cover it.

\textbf{The classical route} postulates point electrons, release from rest at the origin, and an instantaneous, energy-conserving collision at the first return. It needs no matrix element and no condition on $U_p/\omega$, and $I_{p1}$ does not enter. It yields sharp boundaries for the momenta, but no weights within them. The two separate parts of the distribution of $P$ follow from symmetry and from the gap condition \eqref{eq:gap}.

\textbf{The quantum route} assumes one term of the Dyson series, bound states unaffected by the field, Volkov waves in the continuum, a regular and slowly varying factor $B$, large $U_p/\omega$, and the limit $I_{p1}/U_p\to0$. The return to the starting point, release from rest and the energy balance then appear as stationarity conditions. The definition of $\mathbf k_s$ makes the mean velocity of the flight zero, which is the return to the starting point. The condition $E_i=0$ is release from rest, and stationarity in $t_r$ is the energy balance. The boundaries separate real from complex stationary points and do not assert that $M$ vanishes outside them. The profile \eqref{eq:hump} assumes in addition a uniform weight on the sphere and no interference between stationary points.

The restriction to first returns is not needed for the threshold, by Eq.~\eqref{eq:later}. In the example without P5 it is not needed for the momenta either, since $I_{p2}/U_p$ exceeds the bound in that equation. The example has $U_p/\omega=5.78$ and $I_{p1}/U_p=1.78$. The latter ratio exceeds unity, and the first-order term of Eq.~\eqref{eq:shift}, 5.19 eV, is larger than the classical excess energy of 1.44 eV. The boundaries computed for the model are thus consequences of P3, or equivalently of the limit $I_{p1}/U_p\to0$.

\textbf{The lowering} $\Delta$ rests on P5 in both routes. It is the barrier of one electron in a frozen field and the potential of a point charge, with no Stark shift of the bound level, no repulsion from the other electron and no tunnelling. The classical route obtains it from the saddle of the potential energy. The quantum route obtains it as the lowest energy at which an outgoing wave keeps a real phase.